**Electron counting and stoichiometry of two GaAs(111) reconstructions**

The program treats the (2x2) Ga-vacancy structure of GaAs(111)A and the (2x2) As-trimer structure of GaAs(111)B. The slope of the surface energy per cell with respect to the arsenic chemical potential \(\mu_{\rm As}\) is \(-(N_{\rm As}-N_{\rm Ga})\), where the difference is the atom excess assigned to one face. An sp\(^3\) tight-binding Hamiltonian with round model parameters is diagonalized for capped slabs. The program asserts that the number of bands below the widest gap near half filling equals the number of bonds and As lone pairs found from the coordinates. It also asserts that both reconstructions have no electron mismatch, while the ideal A and B faces miss by +3 and −3 electrons per cell. The slopes are extracted from explicitly enumerated tetrahedral crystals and asserted to agree with the atom counts of the slabs. The output gives slopes of 0 for the vacancy structure and −4 for the trimer structure per (2x2) cell, the latter equal to −72.3 meV/Å² per eV. The printed gaps belong to the unrelaxed model and are not predictions for GaAs.

## Numerical verification

```python
"""
Result under test, for (2x2) cells of zinc-blende GaAs:
  (111)A with one Ga vacancy and (111)B with one As trimer both fill all
  bonds and As lone pairs exactly, leaving Ga dangling orbitals empty.
  Slope d(surface energy per cell)/d(mu_As) = -(N_As - N_Ga)_excess
  equals 0 for the vacancy structure and -4 for the trimer structure.
Symbols: mu_As = arsenic chemical potential, with mu_Ga + mu_As fixed by bulk;
  N_Ga, N_As = atom numbers; a 'cap' is one sp3 hybrid replacing a missing
  bulk neighbour on the back of a slab, with a quarter of its valence charge.
The tight-binding numbers are round model parameters, not fitted to GaAs.
"""
import itertools
import numpy as np
from scipy import constants as const

LATTICE = 5.65                       # angstrom, rounded
BOND = LATTICE * np.sqrt(3) / 4
SPACING = LATTICE / np.sqrt(2)
AS_AS = 2.50                         # angstrom, model As-As bond length
CUTOFF = 2.80                        # angstrom, bonded if closer than this
BILAYERS = 4
VALENCE = {"Ga": 3, "As": 5}
LEVELS = {"Ga": (-11.5, -5.5), "As": (-19.0, -9.0)}   # s, p in eV
COUPLING = (-1.3, 1.4, 2.2, -0.6)    # ss, sp, pp-sigma, pp-pi
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e20  # eV angstrom^2

A1 = SPACING * np.array([1.0, 0.0, 0.0])
A2 = SPACING * np.array([0.5, np.sqrt(3) / 2, 0.0])
TAU = (A1 + A2) / 3
UP = np.array([0.0, 0.0, 1.0])


def build_slab(outer, structure):
    """Return a list of (element, position, is_cap)."""
    inner = "As" if outer == "Ga" else "Ga"
    atoms = []
    for layer in range(BILAYERS):
        for i, j in itertools.product(range(2), repeat=2):
            site = i * A1 + j * A2 + layer * (TAU - 4 * BOND / 3 * UP)
            missing = structure == "vacancy" and (layer, i, j) == (0, 0, 0)
            if not missing:
                atoms.append((outer, site, False))
            atoms.append((inner, site + TAU - BOND / 3 * UP, False))
    for i, j in itertools.product(range(2), repeat=2):
        site = i * A1 + j * A2 + BILAYERS * (TAU - 4 * BOND / 3 * UP)
        atoms.append((outer, site, True))
    if structure.startswith("trimer"):
        if structure == "trimer-1":
            corners = [0 * A1, A1, A2]
        else:
            corners = [A1, A2, A1 + A2]
        centre = sum(corners) / 3
        shift = (SPACING - AS_AS) / np.sqrt(3)
        height = np.sqrt(AS_AS**2 - shift**2)
        for corner in corners:
            place = centre + (corner - centre) * AS_AS / SPACING
            atoms.append(("As", place + height * UP, False))
    return atoms


def find_bonds(atoms):
    """Each bond once: (i, j, lattice translation of j, vector i to j)."""
    bonds = []
    for i in range(len(atoms)):
        for j in range(i + 1, len(atoms)):
            for m, n in itertools.product((-1, 0, 1), repeat=2):
                vector = (atoms[j][1] - atoms[i][1]
                          + 2 * m * A1 + 2 * n * A2)
                if np.linalg.norm(vector) < CUTOFF:
                    bonds.append((i, j, (m, n), vector))
    return bonds


def hopping(vector):
    distance = np.linalg.norm(vector)
    u = vector / distance
    ss, sp, sigma, pi = np.array(COUPLING) * HBAR2_M / distance**2
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * u
    block[1:, 0] = -sp * u
    block[1:, 1:] = (sigma - pi) * np.outer(u, u) + pi * np.eye(3)
    return block


def band_energies(atoms, bonds, mesh=6):
    size = 4 * len(atoms)
    onsite = np.zeros(size)
    columns = []
    for i, (element, _, is_cap) in enumerate(atoms):
        s_level, p_level = LEVELS[element]
        onsite[4 * i:4 * i + 4] = [s_level, p_level, p_level, p_level]
        if is_cap:                   # one hybrid pointing up into the slab
            column = np.zeros(size)
            column[4 * i] = 0.5
            column[4 * i + 3] = np.sqrt(3) / 2
            columns.append(column)
        else:
            columns.extend(np.eye(size)[4 * i:4 * i + 4])
    basis = np.array(columns).T
    blocks = [hopping(bond[3]) for bond in bonds]
    energies = []
    for p, q in itertools.product(range(mesh), repeat=2):
        upper = np.zeros((size, size), dtype=complex)
        for (i, j, (m, n), _), block in zip(bonds, blocks):
            phase = np.exp(2j * np.pi * (p * m + q * n) / mesh)
            upper[4 * i:4 * i + 4, 4 * j:4 * j + 4] += phase * block
        matrix = np.diag(onsite) + upper + upper.conj().T
        energies.append(np.linalg.eigvalsh(basis.T @ matrix @ basis))
    return np.array(energies)


def analyse(outer, structure):
    atoms = build_slab(outer, structure)
    bonds = find_bonds(atoms)
    coordination = np.zeros(len(atoms), dtype=int)
    for i, j, _, _ in bonds:
        coordination[i] += 1
        coordination[j] += 1
    electrons = sum(VALENCE[e] / (4 if cap else 1) for e, _, cap in atoms)
    hetero = sum(atoms[i][0] != atoms[j][0] for i, j, _, _ in bonds)
    dangling = {"Ga": 0, "As": 0}
    for (element, _, is_cap), neighbours in zip(atoms, coordination):
        if not is_cap:
            assert neighbours in (3, 4)
            dangling[element] += 4 - neighbours
    energies = band_energies(atoms, bonds)
    centre = int(electrons // 2)
    gaps = {n: energies[:, n].min() - energies[:, n - 1].max()
            for n in range(centre - 6, centre + 7)}
    filled = max(gaps, key=gaps.get)
    real = [e for e, _, cap in atoms if not cap]
    return {"electrons": electrons, "filled": filled, "gap": gaps[filled],
            "pairs": len(bonds) + dangling["As"],
            "surface_electrons": electrons - 2 * hetero,
            "as_as": len(bonds) - hetero, "lone": dangling["As"],
            "empty": dangling["Ga"],
            "excess": real.count("As") - real.count("Ga")}


cases = {"A ideal": ("Ga", "ideal"), "A vacancy": ("Ga", "vacancy"),
         "B ideal": ("As", "ideal"), "B trimer, hollow 1": ("As", "trimer-1"),
         "B trimer, hollow 2": ("As", "trimer-2")}
slabs = {name: analyse(*case) for name, case in cases.items()}

for name, slab in slabs.items():
    # Geometric bonds and lone pairs against diagonalized bands.
    assert slab["filled"] == slab["pairs"], (name, slab)
    assert slab["gap"] > 0.2, (name, slab)
    mismatch = slab["electrons"] - 2 * slab["filled"]
    expected = {"A ideal": 3, "B ideal": -3}.get(name, 0)
    assert abs(mismatch - expected) < 1e-12, (name, slab)

# Tetrahedral crystals expose four equivalent polar facets of one kind.
NORMALS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def tetrahedron(size):
    """Outer atoms, inner atoms, facet sites, one marked site per 2x2 cell."""
    axis = np.arange(-size - 1, size + 2)
    grid = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    grid = grid[grid.sum(axis=1) % 2 == 0]
    outer = grid[np.all(grid @ NORMALS.T <= size, axis=1)]
    inner = grid + 0.5
    inner = inner[np.all(inner @ NORMALS.T <= size, axis=1)]
    on_facet = (outer @ NORMALS.T == size).sum(axis=1)
    marked = (on_facet == 1) & np.all(outer % 2 == 0, axis=1)
    return len(outer), len(inner), on_facet.sum(), marked.sum()


SIZES = (4, 8, 12, 16)
crystals = [tetrahedron(size) for size in SIZES]
for size, (outer, inner, sites, _) in zip(SIZES, crystals):
    n = 2 * size + 1                 # atoms along an edge
    assert outer == n * (n + 1) * (n + 2) // 6
    assert inner == (n - 1) * n * (n + 1) // 6
    assert sites == 4 * n * (n + 1) // 2


def particle_term(n_ga, n_as, mu_as, mu_bulk=-10.0):
    return -n_ga * (mu_bulk - mu_as) - n_as * mu_as


def facet_slope(face, reconstructed):
    """Slope per 2x2 cell from the quadratic size term of the crystals."""
    slopes, sites = [], []
    for outer, inner, facet_sites, marked in crystals:
        if face == "A":
            n_ga, n_as = outer - marked * reconstructed, inner
        else:
            n_ga, n_as = inner, outer + 3 * marked * reconstructed
        step = 0.5
        slopes.append((particle_term(n_ga, n_as, step)
                       - particle_term(n_ga, n_as, -step)) / (2 * step))
        sites.append(facet_sites)
    ratios = 4 * np.diff(slopes, 2) / np.diff(sites, 2)
    assert np.allclose(ratios, ratios[0], atol=1e-9)
    return ratios[0]


slope = {(face, rec): facet_slope(face, rec)
         for face in "AB" for rec in (0, 1)}
for key, value in {("A", 0): 1, ("A", 1): 0,
                   ("B", 0): -1, ("B", 1): -4}.items():
    assert abs(slope[key] - value) < 1e-9, (key, slope[key])

# A slab without caps has the front face and the ideal opposite face.
assert abs(slabs["A vacancy"]["excess"]
           + slope["A", 1] + slope["B", 0]) < 1e-9
for name in ("B trimer, hollow 1", "B trimer, hollow 2"):
    assert abs(slabs[name]["excess"]
               + slope["B", 1] + slope["A", 0]) < 1e-9

print(f"lattice constant (rounded input): {LATTICE:.2f} angstrom")
print(f"Ga-As bond length: {BOND:.3f} angstrom")
print(f"model As-As bond length: {AS_AS:.2f} angstrom")
for element, (s_level, p_level) in LEVELS.items():
    print(f"model {element} s, p levels: {s_level:.1f}, {p_level:.1f} eV")
print("model couplings ss, sp, pp-sigma, pp-pi (hbar^2/m d^2):", *COUPLING)
print(f"bilayers per slab: {BILAYERS}")
for name, slab in slabs.items():
    print(f"[{name}] slab electrons per 2x2 cell: {slab['electrons']:.0f}")
    print(f"  bands below widest gap: {slab['filled']}; "
          f"model gap there: {slab['gap']:.2f} eV")
    print(f"  electrons minus capacity: "
          f"{slab['electrons'] - 2 * slab['filled']:+.0f}")
    print(f"  electrons outside Ga-As bonds: {slab['surface_electrons']:.0f}")
    print(f"  As-As bonds, As lone pairs, Ga dangling orbitals: "
          f"{slab['as_as']}, {slab['lone']}, {slab['empty']}")
outer, inner, sites, marked = crystals[0]
print(f"smallest tetrahedron, atoms per edge: {2 * SIZES[0] + 1}")
print(f"  outer-species atoms, inner-species atoms: {outer}, {inner}")
print(f"  facet sites summed over four facets: {sites}")
area = np.linalg.norm(np.cross(A1, A2))
print(f"area of 1x1 cell: {area:.2f} angstrom^2")
print(f"area of 2x2 cell: {4 * area:.2f} angstrom^2")
for (face, rec), value in slope.items():
    label = face + (" reconstructed" if rec else " ideal")
    value = round(value, 9) + 0.0
    per_area = 1000 * value / (4 * area)
    print(f"[{label}] slope per 2x2 cell: {value:.2f}; per 1x1: {value/4:.2f}")
    print(f"  slope per area: {per_area:.1f} meV/angstrom^2 per eV")
change = -0.1 * 1000 * slope["B", 1] / (4 * area)
print(f"B trimer, mu_As lowered by 0.1 eV: {change:+.2f} meV/angstrom^2")
print("success")
```

It prints:

```
lattice constant (rounded input): 5.65 angstrom
Ga-As bond length: 2.447 angstrom
model As-As bond length: 2.50 angstrom
model Ga s, p levels: -11.5, -5.5 eV
model As s, p levels: -19.0, -9.0 eV
model couplings ss, sp, pp-sigma, pp-pi (hbar^2/m d^2): -1.3 1.4 2.2 -0.6
bilayers per slab: 4
[A ideal] slab electrons per 2x2 cell: 131
  bands below widest gap: 64; model gap there: 1.76 eV
  electrons minus capacity: +3
  electrons outside Ga-As bonds: 3
  As-As bonds, As lone pairs, Ga dangling orbitals: 0, 0, 4
[A vacancy] slab electrons per 2x2 cell: 128
  bands below widest gap: 64; model gap there: 1.45 eV
  electrons minus capacity: +0
  electrons outside Ga-As bonds: 6
  As-As bonds, As lone pairs, Ga dangling orbitals: 0, 3, 3
[B ideal] slab electrons per 2x2 cell: 133
  bands below widest gap: 68; model gap there: 1.88 eV
  electrons minus capacity: -3
  electrons outside Ga-As bonds: 5
  As-As bonds, As lone pairs, Ga dangling orbitals: 0, 4, 0
[B trimer, hollow 1] slab electrons per 2x2 cell: 148
  bands below widest gap: 74; model gap there: 1.88 eV
  electrons minus capacity: +0
  electrons outside Ga-As bonds: 20
  As-As bonds, As lone pairs, Ga dangling orbitals: 6, 4, 0
[B trimer, hollow 2] slab electrons per 2x2 cell: 148
  bands below widest gap: 74; model gap there: 1.75 eV
  electrons minus capacity: +0
  electrons outside Ga-As bonds: 20
  As-As bonds, As lone pairs, Ga dangling orbitals: 6, 4, 0
smallest tetrahedron, atoms per edge: 9
  outer-species atoms, inner-species atoms: 165, 120
  facet sites summed over four facets: 180
area of 1x1 cell: 13.82 angstrom^2
area of 2x2 cell: 55.29 angstrom^2
[A ideal] slope per 2x2 cell: 1.00; per 1x1: 0.25
  slope per area: 18.1 meV/angstrom^2 per eV
[A reconstructed] slope per 2x2 cell: 0.00; per 1x1: 0.00
  slope per area: 0.0 meV/angstrom^2 per eV
[B ideal] slope per 2x2 cell: -1.00; per 1x1: -0.25
  slope per area: -18.1 meV/angstrom^2 per eV
[B reconstructed] slope per 2x2 cell: -4.00; per 1x1: -1.00
  slope per area: -72.3 meV/angstrom^2 per eV
B trimer, mu_As lowered by 0.1 eV: +7.23 meV/angstrom^2
success
```
